# Drawing diffuse reflection angles in free molecular flow: a numerical check

```python
"""
Result under test: diffuse (cosine-law) emission from a wall has sin^2(theta)
uniform on [0,1], theta being the angle from the wall normal. Drawing theta
itself uniformly is a different law, and it spoils equilibrium in a tube.

Symbols: D tube diameter (the length unit in all functions), L tube length,
aspect = L/D, z axial hop between two wall hits, tail(Z) = P(z > Z) in one
direction, W = chance that a molecule entering one mouth reaches the far end,
H = wall impact flux over gas flux when both mouths face the same gas.
Entering gas is always Maxwellian; only the wall emission law is varied.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import toeplitz
from scipy.stats import kstest

rng = np.random.default_rng(20240)
LAWS = ("cosine", "uniform")
gl_x, gl_w = np.polynomial.legendre.leggauss(400)
gl_x, gl_w = 0.5 * (gl_x + 1), 0.5 * gl_w


def tail(Z, law):
    """P(z > Z) for a hop that starts on the wall, by quadrature in azimuth."""
    Z = np.atleast_1d(np.asarray(Z, float))[:, None]
    phi_max = np.arctan(0.5 / Z)
    phi = phi_max * np.sin(0.5 * np.pi * gl_x)
    weight = phi_max * 0.5 * np.pi * np.cos(0.5 * np.pi * gl_x) * gl_w
    c, s = np.cos(phi), np.sin(phi)
    root = np.sqrt(np.maximum(0.25 * c**2 - Z**2 * s**2, 0))
    tan_low = Z / (0.5 * c + root)
    tan_high = (0.5 * c + root) / (Z * s**2)
    if law == "cosine":
        prob = 1 / (1 + tan_low**2) - 1 / (1 + tan_high**2)
    else:
        prob = (np.arctan(1 / tan_low) - np.arctan(1 / tan_high)) * 2 / np.pi
    return (prob * weight).sum(axis=1) / np.pi


def solve_tube(aspect, cells, law, loss=0.0):
    """Return W and the mean H over the middle fifth of the tube."""
    h = aspect / cells
    g = tail((np.arange(cells) + 0.5) * h, law)
    P = toeplitz(np.concatenate(([1 - 2 * g[0]], g[:-1] - g[1:])))
    edge = np.arange(cells + 1) * h
    view_integral = 0.5 * (edge * np.sqrt(edge**2 + 1) - edge**2)
    first_hit = 4 * np.diff(view_integral)
    direct = 1 - 4 * view_integral[-1]
    keep = 1 - loss
    arriving = (first_hit + first_hit[::-1]) / (4 * h)
    sol = np.linalg.solve(np.eye(cells) - keep * P,
                          np.column_stack((keep * g[::-1], arriving)))
    centre = (np.arange(cells) + 0.5) / cells
    middle = np.abs(centre - 0.5) < 0.1
    return direct + first_hit @ sol[:, 0], sol[middle, 1].mean()


def trace(aspect, n, law, mirror=0.0):
    """Cartesian trajectories: W, its error, H in the middle fifth, its error."""
    r, a = 0.5 * np.sqrt(rng.random(n)), 2 * np.pi * rng.random(n)
    x, y, z = r * np.cos(a), r * np.sin(a), np.zeros(n)
    ux, uy = rng.standard_normal(n), rng.standard_normal(n)
    uz = np.sqrt(-2 * np.log1p(-rng.random(n)))   # flux-weighted Maxwellian
    ids = np.arange(n)
    hits = np.zeros(n)
    passed = 0
    c0 = x * x + y * y - 0.25
    while ids.size:
        q, b = ux * ux + uy * uy, x * ux + y * uy
        step = (-b + np.sqrt(np.maximum(b * b - q * c0, 0))) / q
        z = z + step * uz
        passed += np.count_nonzero(z >= aspect)
        inside = (z > 0) & (z < aspect)
        x, y = (x + step * ux)[inside], (y + step * uy)[inside]
        z, ids = z[inside], ids[inside]
        ox, oy, oz = ux[inside], uy[inside], uz[inside]
        hits[ids[np.abs(z - aspect / 2) < 0.1 * aspect]] += 1
        scale = 0.5 / np.sqrt(x * x + y * y)
        x, y = x * scale, y * scale
        nx, ny = -2 * x, -2 * y                    # inward normal
        u, phi = rng.random(ids.size), 2 * np.pi * rng.random(ids.size)
        if law == "cosine":
            sn, cs = np.sqrt(u), np.sqrt(1 - u)
        else:
            sn, cs = np.sin(0.5 * np.pi * u), np.cos(0.5 * np.pi * u)
        side = sn * np.sin(phi)
        ux, uy, uz = cs * nx - side * ny, cs * ny + side * nx, sn * np.cos(phi)
        if mirror > 0:
            m = rng.random(ids.size) < mirror
            vn = ox * nx + oy * ny
            ux = np.where(m, ox - 2 * vn * nx, ux)
            uy = np.where(m, oy - 2 * vn * ny, uy)
            uz = np.where(m, oz, uz)
        c0 = 0.0
    W = passed / n
    norm = 0.4 * aspect
    return (W, np.sqrt(W * (1 - W) / n), hits.mean() / norm,
            hits.std() / np.sqrt(n) / norm)


# --- Which molecules of a Maxwellian gas reach a wall? No angular law assumed.
count = 600000
height = 7 * rng.random(count)
vel = rng.standard_normal((count, 3))
struck = vel[height + vel[:, 2] < 0]               # unit time, wall at height 0
s_gas = (struck[:, 0]**2 + struck[:, 1]**2) / (struck**2).sum(axis=1)
ks_sin2 = kstest(s_gas, "uniform").statistic
ks_theta = kstest(np.arcsin(np.sqrt(s_gas)) * 2 / np.pi, "uniform").statistic
ks_limit = 2.2 / np.sqrt(len(s_gas))
assert ks_sin2 < ks_limit and ks_theta > 5 * ks_limit
print(f"gas molecules that struck the wall: {len(s_gas)}")
print(f"largest CDF gap, sin^2 uniform: {ks_sin2:.4f}")
print(f"largest CDF gap, theta uniform: {ks_theta:.4f}")
print(f"CDF gap allowed by sampling noise: {ks_limit:.4f}")

# --- Angular averages by quadrature over each density in theta.
density = {"cosine": lambda t: 2 * np.sin(t) * np.cos(t),
           "uniform": lambda t: 2 / np.pi,
           "equal solid angle": lambda t: np.sin(t)}
stats = {}
for name, p in density.items():
    avg = lambda f, lo=0.0, hi=np.pi / 2: quad(lambda t: f(t) * p(t), lo, hi)[0]
    mean_t = np.degrees(avg(lambda t: t))
    mean_s = avg(lambda t: np.sin(t)**2)
    var_s = avg(lambda t: np.sin(t)**4) - mean_s**2
    near = avg(lambda t: 1.0, 0, np.radians(10))
    graze = avg(lambda t: 1.0, np.radians(80), np.pi / 2)
    stats[name] = (mean_t, mean_s, var_s)
    print(f"[{name}] mean theta {mean_t:.2f} deg, mean sin^2 {mean_s:.4f}")
    print(f"  variance of sin^2 {var_s:.5f}")
    print(f"  below 10 deg {100*near:.2f} %, above 80 deg {100*graze:.2f} %")
assert np.allclose(stats["cosine"], (45, 0.5, 1 / 12))
assert np.allclose(stats["uniform"], (45, 0.5, 1 / 8))
assert abs(stats["equal solid angle"][0] - 45) > 5


# --- Hop length: geometry, azimuth averages, tails and moments.
def hop(t, f):
    return (np.sin(t) * np.cos(t) * np.cos(f)
            / (1 - np.sin(t)**2 * np.cos(f)**2))


for t in (0.4, 1.0, 1.4):
    for f in (0.3, 1.1):
        length = hop(t, f) / (np.sin(t) * np.cos(f))
        end = np.array([0.5 - length * np.cos(t),
                        length * np.sin(t) * np.sin(f)])
        assert abs(np.hypot(*end) - 0.5) < 1e-12
    m1 = quad(lambda f: hop(t, f), 0, np.pi / 2)[0] * 2 / np.pi
    m2 = quad(lambda f: hop(t, f)**2, 0, np.pi / 2)[0] * 2 / np.pi
    assert abs(m1 - 2 * t / np.pi) < 1e-7
    assert abs(m2 - np.sin(t)**2 / (2 * np.cos(t))) < 1e-6

Zt = np.array([0.05, 0.3, 1.0, 5.0, 50.0])
disc_view = (Zt**2 + 0.5) / np.sqrt(Zt**2 + 1) - Zt
assert np.max(np.abs(tail(Zt, "cosine") - disc_view)) < 1e-6


def hop_moments(cut, law):
    Z = np.logspace(-4, np.log10(cut), 2500)
    T, u = tail(Z, law), np.log(Z)
    mean_abs = 2 * trapezoid(Z * T, u) + Z[0]
    second = 4 * trapezoid(Z**2 * T, u) - 2 * cut**2 * T[-1]
    return mean_abs, second


for law in LAWS:
    mean_abs, second_1000 = hop_moments(1000.0, law)
    second_100 = hop_moments(100.0, law)[1]
    assert abs(mean_abs - 0.5) < 1e-3
    if law == "cosine":
        assert abs(second_1000 - 2 / 3) < 3e-3
    else:
        for cut, value in ((100, second_100), (1000, second_1000)):
            assert abs(value - (np.log(8 * cut) - 2) / np.pi) < 5e-3
    print(f"[{law}] mean |z| = {mean_abs:.4f} D")
    print(f"  mean z^2, hops < 100 D:  {second_100:.4f} D^2")
    print(f"  mean z^2, hops < 1000 D: {second_1000:.4f} D^2")

# --- Worked example: a deep, narrow hole with a saturated sidewall.
D_nm, L_nm, T_K, p_torr, molecule_nm = 100.0, 5000.0, 473.0, 0.1, 0.6
aspect = L_nm / D_nm
print(f"hole: D = {D_nm:.0f} nm, L = {L_nm:.0f} nm, L/D = {aspect:.0f}")
W, H, W_mc = {}, {}, {}
for law in LAWS:
    coarse = solve_tube(aspect, 500, law)[0]
    W[law], H[law] = solve_tube(aspect, 1000, law)
    shift = W[law] / coarse - 1
    assert abs(shift) < 5e-3
    w, dw, hm, dh = trace(aspect, 50000, law)
    W_mc[law] = w
    assert abs(w - W[law]) < 4 * dw and abs(hm - H[law]) < 4 * dh
    print(f"[{law}] floor-arrival chance W = {100*W[law]:.3f} %")
    print(f"  shift, 500 to 1000 cells: {100*shift:.3f} % of W")
    print(f"  W from trajectories: {100*w:.2f} +- {100*dw:.2f} %")
    print(f"  mid-depth equilibrium flux H = {H[law]:.4f}")
    print(f"  H from trajectories: {hm:.3f} +- {dh:.3f}")
assert abs(H["cosine"] - 1) < 1e-3 and H["uniform"] < 0.95
print(f"error of W from uniform theta: {100*(W['uniform']/W['cosine']-1):.1f} %")

# --- The error depends on depth.
ratios = []
for ar, cells in ((2, 400), (10, 500), (50, 1000), (200, 2000)):
    wc, wu = (solve_tube(ar, cells, law)[0] for law in LAWS)
    ratios.append(wu / wc)
    print(f"L/D {ar}: W cosine {wc:.5f}, uniform {wu:.5f}, ratio {wu/wc:.3f}")
assert ratios[3] > ratios[2] > ratios[1]
assert abs(wc * 200 / (4 / 3) - 1) < 0.04
print(f"W L/D at L/D = 200, cosine: {wc*200:.4f}")

# --- Size of what the model leaves out, for the same hole.
for loss in (1e-4, 1e-3):
    change = solve_tube(aspect, 1000, "cosine", loss)[0] / W["cosine"] - 1
    assert change < 0
    print(f"sidewall loss {loss:.4f} per hit changes W by {100*change:.1f} %")
w, dw, _, _ = trace(aspect, 50000, "cosine", mirror=0.1)
assert w - W["cosine"] > 2 * dw
print(f"10 % mirror reflection changes W by {100*(w/W['cosine']-1):.0f}"
      f" +- {100*dw/W['cosine']:.0f} %")
free_path = (const.k * T_K / (np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2
                              * p_torr * const.torr))
knudsen = free_path / (D_nm * 1e-9)
assert knudsen > 100
print(f"gas: {T_K:.0f} K, {p_torr} Torr, molecule {molecule_nm} nm")
print(f"mean free path {free_path*1e6:.0f} um, Knudsen number {knudsen:.0f}")
print(f"gas collisions per path of length D: {1/knudsen:.5f}")
print("every check passed")
```

Output:

```
gas molecules that struck the wall: 34020
largest CDF gap, sin^2 uniform: 0.0047
largest CDF gap, theta uniform: 0.1078
CDF gap allowed by sampling noise: 0.0119
[cosine] mean theta 45.00 deg, mean sin^2 0.5000
  variance of sin^2 0.08333
  below 10 deg 3.02 %, above 80 deg 3.02 %
[uniform] mean theta 45.00 deg, mean sin^2 0.5000
  variance of sin^2 0.12500
  below 10 deg 11.11 %, above 80 deg 11.11 %
[equal solid angle] mean theta 57.30 deg, mean sin^2 0.6667
  variance of sin^2 0.08889
  below 10 deg 1.52 %, above 80 deg 17.36 %
[cosine] mean |z| = 0.5000 D
  mean z^2, hops < 100 D:  0.6592 D^2
  mean z^2, hops < 1000 D: 0.6659 D^2
[uniform] mean |z| = 0.4998 D
  mean z^2, hops < 100 D:  1.4912 D^2
  mean z^2, hops < 1000 D: 2.2241 D^2
hole: D = 100 nm, L = 5000 nm, L/D = 50
[cosine] floor-arrival chance W = 2.529 %
  shift, 500 to 1000 cells: -0.201 % of W
  W from trajectories: 2.42 +- 0.07 %
  mid-depth equilibrium flux H = 1.0004
  H from trajectories: 0.975 +- 0.026
[uniform] floor-arrival chance W = 3.372 %
  shift, 500 to 1000 cells: -0.235 % of W
  W from trajectories: 3.28 +- 0.08 %
  mid-depth equilibrium flux H = 0.6971
  H from trajectories: 0.710 +- 0.017
error of W from uniform theta: 33.3 %
L/D 2: W cosine 0.35657, uniform 0.36062, ratio 1.011
L/D 10: W cosine 0.10933, uniform 0.12342, ratio 1.129
L/D 50: W cosine 0.02529, uniform 0.03372, ratio 1.333
L/D 200: W cosine 0.00658, uniform 0.01006, ratio 1.530
W L/D at L/D = 200, cosine: 1.3155
sidewall loss 0.0001 per hit changes W by -12.4 %
sidewall loss 0.0010 per hit changes W by -66.4 %
10 % mirror reflection changes W by 23 +- 3 %
gas: 473 K, 0.1 Torr, molecule 0.6 nm
mean free path 306 um, Knudsen number 3062
gas collisions per path of length D: 0.00033
every check passed
```
